\section*{Plasmon speed under a gate: why the free-sheet formula fails}

\section{Problem}

The channel of a gallium nitride transistor holds a thin sheet of electrons with density $n=10^{13}\ \mathrm{cm^{-2}}$ and effective mass $m=0.2\,m_e$. A metal gate lies parallel to the sheet at a distance $d=25$ nm. The material between them, and the substrate below the sheet, have relative permittivity 9, so that $\varepsilon=9\varepsilon_0$. The gate is $L=250$ nm long.

(a) At what speed does a density wave travel along the sheet if its wavelength is much longer than $d$?

(b) What is the lowest resonance frequency of the gated channel if the density is held fixed at the source end and no alternating current flows at the drain end?

(c) How far can the speed found in (a) be trusted in this device?

Throughout, $e>0$, the electron charge is $-e$, and waves vary as $\exp(iqx-i\omega t)$ with $q>0$. Formulas are in SI units.

\section{A tempting but wrong solution}

A density change $\delta n$ carries the surface charge $\sigma=-e\,\delta n$. Away from the sheet the potential obeys Laplace's equation, so it decays as $\exp(-q|z|)$ on both sides. The jump of the normal field at the sheet is $\sigma/\varepsilon$. Each side contributes $q\phi$ to this jump, and therefore
\begin{equation}
2q\phi=\frac{\sigma}{\varepsilon},\qquad
\phi=\frac{\sigma}{2\varepsilon q}.
\label{eq:free}
\end{equation}
Combined with Newton's law and conservation of charge, this gives
\begin{equation}
\omega^2=\frac{e^2nq}{2\varepsilon m},\qquad
\frac{\omega}{q}=\sqrt{\frac{e^2n}{2\varepsilon mq}} .
\end{equation}
The resonance in (b) fits a quarter wavelength into the channel, so $q=\pi/(2L)=6.28\times10^{6}\ \mathrm{m^{-1}}$. The speed comes out as $3.75\times10^{8}$ cm/s, and the frequency, speed divided by $4L$, as 3.75 THz.

\section{Where the fault lies}

The mechanics is sound; the potential is not. Equation \eqref{eq:free} describes a sheet with no metal nearby. At the height of the gate it leaves the potential $\phi\exp(-qd)$. For the quarter wave $qd=0.157$, and this is still 85\% of the potential at the sheet. An ideal metal gate held at constant voltage allows no alternating potential at all.

The answer itself gives a warning. Its speed grows without limit as $q\to0$, whereas question (a) asks for one speed common to all long waves. The separation $d$, which was given, has not been used. In the real geometry the gate acquires a charge opposite to that of the wave, which weakens the potential and hence the restoring force.

\section{Correct solution}

\subsection{The potential with the gate present}

Put the sheet at $z=0$ and the gate at $z=d$, with the substrate filling $z<0$. Retardation is neglected. Off the sheet, $\phi''=q^2\phi$. The solution that vanishes at the gate, decays into the substrate and is continuous at the sheet is
\begin{equation}
\phi(z)=
\begin{cases}
\phi_0\,\dfrac{\sinh q(d-z)}{\sinh qd}, & 0<z<d,\\[2mm]
\phi_0\,e^{qz}, & z<0.
\end{cases}
\end{equation}
Since $E_z=-\phi'$, Gauss's law at the sheet reads $\varepsilon[\phi'(0^-)-\phi'(0^+)]=\sigma$. The two slopes are $\phi'(0^-)=q\phi_0$ and $\phi'(0^+)=-q\phi_0\coth qd$, so
\begin{equation}
\varepsilon q\phi_0\,(1+\coth qd)=\sigma .
\end{equation}
The bracket simplifies:
\begin{equation}
1+\coth qd=\frac{\sinh qd+\cosh qd}{\sinh qd}
=\frac{e^{qd}}{\sinh qd}=\frac{2}{1-e^{-2qd}} .
\end{equation}
Hence
\begin{equation}
\phi_0=\frac{\sigma}{2\varepsilon q}\left(1-e^{-2qd}\right).
\label{eq:gated}
\end{equation}
The exponential is the effect of the gate. For $qd\gg1$ it disappears and \eqref{eq:free} returns. For $qd\ll1$ the bracket tends to $2qd$ and $\phi_0\to\sigma d/\varepsilon$, the potential of a parallel-plate capacitor: the potential at each point of the sheet is then set by the sheet charge at that point and the opposite charge on the gate facing it.

\subsection{The motion of the electrons}

Treat the electrons for now as a cold fluid with a parabolic band, no steady drift and no scattering. To first order in the wave, with $v$ the fluid velocity,
\begin{align}
\frac{\partial\,\delta n}{\partial t}+n\frac{\partial v}{\partial x}&=0
&&\Rightarrow\quad \omega\,\delta n=qnv,\\
m\frac{\partial v}{\partial t}&=e\frac{\partial\phi_0}{\partial x}
&&\Rightarrow\quad m\omega v=-eq\phi_0 .
\end{align}
The force is $-eE_x=+e\,\partial\phi_0/\partial x$, which fixes the sign. Multiply the first result by $m\omega$ and insert the second:
\begin{equation}
m\omega^2\delta n=qn\,(m\omega v)=-enq^2\phi_0 .
\end{equation}
With \eqref{eq:gated} and $\sigma=-e\,\delta n$ the two minus signs cancel, and $\delta n$ drops out:
\begin{equation}
\omega^2=\frac{e^2nq}{2\varepsilon m}\left(1-e^{-2qd}\right).
\label{eq:dispersion}
\end{equation}

\subsection{Answer to (a)}

For small $qd$, $1-e^{-2qd}=2qd-2(qd)^2+\dots$, so
\begin{equation}
\omega^2=\frac{e^2nd}{\varepsilon m}\,q^2\,(1-qd+\dots).
\end{equation}
Taking the square root gives
\begin{equation}
\frac{\omega}{q}=s\left(1-\frac{qd}{2}+\dots\right),\qquad
s=\sqrt{\frac{e^2nd}{\varepsilon m}} .
\label{eq:speed}
\end{equation}
The density is $10^{17}\ \mathrm{m^{-2}}$, the permittivity $7.969\times10^{-11}$ F/m and the mass $1.822\times10^{-31}$ kg. Thus
\begin{equation}
s^2=\frac{(1.602\times10^{-19})^2\,(10^{17})\,(25\times10^{-9})}
{(7.969\times10^{-11})(1.822\times10^{-31})}
=4.42\times10^{12}\ \mathrm{m^2/s^2},
\end{equation}
and
\begin{equation}
s=2.10\times10^{6}\ \mathrm{m/s}=2.10\times10^{8}\ \mathrm{cm/s}.
\end{equation}
As a test of the first correction, Poisson's equation was solved on a grid for $qd=0.02$. The resulting speed is $2.0816\times10^8$ cm/s; the factor $1-qd/2=0.99$ in \eqref{eq:speed} gives $2.081\times10^8$ cm/s.

The speed can also be expressed through a voltage. Filling the channel from threshold to density $n$ takes the gate swing $U=end/\varepsilon=5.03$ V in this capacitor model, so $s^2=eU/m$. An electron falling freely through $U$ would instead reach $\sqrt{2eU/m}$, larger by $\sqrt2$. The wave speed follows from the balance of inertia and restoring force, not from such a fall.

\subsection{Answer to (b), with scattering}

In the long-wave limit $\phi_0=-e\,\delta n\,d/\varepsilon$ holds at each point. Adding friction with momentum relaxation time $\tau$, the force equation becomes
\begin{equation}
\frac{\partial v}{\partial t}=-\frac{s^2}{n}\frac{\partial\,\delta n}{\partial x}-\frac{v}{\tau}.
\label{eq:friction}
\end{equation}
Differentiate the continuity equation in time, insert \eqref{eq:friction}, and replace $n\,\partial v/\partial x$ by $-\partial\,\delta n/\partial t$:
\begin{equation}
\frac{\partial^2\delta n}{\partial t^2}+\frac1\tau\frac{\partial\,\delta n}{\partial t}
=s^2\frac{\partial^2\delta n}{\partial x^2}.
\end{equation}
At the source $\delta n=0$, which selects $\delta n\propto\sin qx$. At the drain $v=0$ at all times, so \eqref{eq:friction} requires $\partial\,\delta n/\partial x=0$, or $\cos qL=0$. The lowest solution is $q=\pi/(2L)$. With $\omega_0=sq$, the wave equation gives
\begin{equation}
\omega^2+\frac{i\omega}{\tau}-\omega_0^2=0,\qquad
\omega=\pm\sqrt{\omega_0^2-\frac1{4\tau^2}}-\frac{i}{2\tau}.
\end{equation}
Without scattering the frequency is
\begin{equation}
f_0=\frac{\omega_0}{2\pi}=\frac{s}{4L}
=\frac{2.10\times10^6\ \mathrm{m/s}}{1.0\times10^{-6}\ \mathrm m}=2.10\ \mathrm{THz}.
\end{equation}
A mobility $\mu=1500\ \mathrm{cm^2/Vs}$, a rough room-temperature value, corresponds to $\tau=m\mu/e=0.171$ ps and $\omega_0\tau=2.25$. The oscillation frequency drops to
\begin{equation}
f=f_0\sqrt{1-\frac{1}{4(2.25)^2}}=0.975\,f_0=2.05\ \mathrm{THz}.
\end{equation}
Diagonalizing the same fluid equations on a discrete channel also gives 2.05 THz.

Scattering hardly moves the frequency, but it damps the motion strongly. The amplitude falls as $\exp(-t/2\tau)$, to about 0.24 of its value in one period. In the limit of weak damping, a wave moving at $s$ covers $2s\tau=717$ nm while its amplitude falls by a factor $e$.

With $\tau$ held fixed, $\omega_0\tau=\pi s\tau/(2L)$ falls as the gate is lengthened. At $L=\pi s\tau\approx1.1\ \mu\mathrm m$ it reaches $1/2$, and beyond that length the mode no longer oscillates. A long gate favours the long-wave formula but works against the resonance.

\section{Answer to (c): corrections to the speed}

\subsection{Wavelength}

For the quarter wave, $qd=0.157$. The full result \eqref{eq:dispersion} multiplies $s$ by
\begin{equation}
\sqrt{\frac{1-e^{-2qd}}{2qd}}=0.926,
\end{equation}
a reduction of 7.4\%. The free-sheet speed found at the start is too high by the factor $(1-e^{-2qd})^{-1/2}=1.93$ relative to \eqref{eq:dispersion} at the same $q$. At $qd=1$, a wavelength of 157 nm here, that factor is only 1.08. The free-sheet formula therefore belongs to short waves.

\subsection{Fermi motion}

The electrons are not cold. Let $u$ be an electron's velocity component along the wave, $F(u)$ its normalized distribution, and $w=\omega/q$ the wave speed, assumed greater than every occupied $u$. The linearized collisionless Boltzmann equation for the change $f_1$ of the distribution is
\begin{equation}
-i(\omega-qu)f_1+\frac{ieq\phi_0n}{m}F'(u)=0,\qquad
f_1=\frac{en\phi_0}{m}\,\frac{F'(u)}{w-u}.
\end{equation}
Integrate over $u$, by parts on the right:
\begin{equation}
\delta n=-\frac{en\phi_0}{m}\int\frac{F(u)\,du}{(w-u)^2}.
\end{equation}
Inserting $\phi_0=-e\,\delta n\,d/\varepsilon$ gives
\begin{equation}
1=s^2\left\langle\frac1{(w-u)^2}\right\rangle .
\label{eq:kinetic}
\end{equation}
For $F$ concentrated at $u=0$ this returns $w=s$.

At zero temperature the electrons fill a disc of radius $v_F=\hbar\sqrt{2\pi n}/m$ in velocity space (two spins, one valley, one subband; at this density the second subband of a self-consistent well lies close to the Fermi energy and may hold a few percent of the electrons, which this estimate ignores). For electrons of speed $\rho$, the average of $1/(w-\rho\cos\theta)$ over angle is $(w^2-\rho^2)^{-1/2}$. Minus its derivative with respect to $w$ is the average needed, $w(w^2-\rho^2)^{-3/2}$. Averaging over the disc,
\begin{equation}
\left\langle\frac1{(w-u)^2}\right\rangle
=\int_0^{v_F}\frac{2\rho\,d\rho}{v_F^2}\frac{w}{(w^2-\rho^2)^{3/2}}
=\frac2{v_F^2}\left(\frac{w}{\sqrt{w^2-v_F^2}}-1\right).
\end{equation}
With $g=2s^2/v_F^2$, condition \eqref{eq:kinetic} becomes $w/\sqrt{w^2-v_F^2}=(1+g)/g$. Squaring and solving for $w$,
\begin{equation}
w=v_F\frac{1+g}{\sqrt{1+2g}},\qquad
w^2=s^2+\frac34v_F^2+\frac{v_F^2}{4(1+2g)} .
\end{equation}
Here $v_F=4.59\times10^7$ cm/s and $g=42$, so $w=2.14\times10^8$ cm/s, 1.8\% above $s$. A thermal Fermi distribution has a tail that reaches beyond $w$, where \eqref{eq:kinetic} does not apply. Very few electrons lie above 1.5 eV at the temperatures used here, and an electron with $u=w$ needs more than 2.5 eV, so the distribution is cut off at 1.5 eV. Solving \eqref{eq:kinetic} then gives 2.0\% at 300 K and 5.0\% at an electron temperature of 1500 K, with density and mass held fixed and a single subband. At 1500 K this is only a model value, since roughly a third or more of the electrons in a self-consistent well would occupy higher subbands. The trend follows from expanding \eqref{eq:kinetic} for $w\gg|u|$: $w^2\approx s^2+3\langle u^2\rangle$, and heating increases $\langle u^2\rangle$. These shifts hold for electrons that rarely collide with one another during a wave period. If such collisions are frequent, the factor 3 becomes 2 and the shifts are smaller, 1.2\% instead of 1.8\% at zero temperature. The device may lie between these limits, both of which neglect exchange between the electrons.

\subsection{Band shape}

Suppose the band obeys $E(1+\alpha E)=\hbar^2k^2/2m$, with $m$ the mass at the band edge. The acceleration of the whole sheet is set by the inverse mass averaged over the occupied disc. By the divergence theorem in the plane, this average is fixed by the slope at the edge of the disc:
\begin{equation}
\left\langle\frac1{\hbar^2}\frac{\partial^2E}{\partial k_x^2}\right\rangle
=\frac{2\pi k_F\,E'(k_F)}{2\pi k_F^2\hbar^2}
=\frac{E'(k_F)}{\hbar^2k_F}
=\frac{1}{m(1+2\alpha E_F)} .
\end{equation}
The last step differentiates the band equation, $E'(1+2\alpha E)=\hbar^2k/m$; $E_F$ is the energy at $k_F$. Since $(1+2\alpha E)^2=1+4\alpha E(1+\alpha E)$, the denominator is $m\sqrt{1+4\alpha A}$ with $A=\hbar^2k_F^2/2m=0.12$ eV. For a rough $\alpha=0.2\ \mathrm{eV^{-1}}$, the speed changes by the factor $(1+4\alpha A)^{-1/4}$, a reduction of 2.3\% at zero temperature. This counts only the in-plane kinetic energy; the confinement energy of a real layer makes the reduction larger. Heating moves electrons to energies where the band is less curved, which lowers the average inverse mass and works against the rise of speed found above for fixed mass. For this $\alpha$ it outweighs that rise: solving the kinetic problem with the nonparabolic band puts the long-wave speed 0.7\% below $s$ at 300 K and 1.7\% below $s$ at 1500 K.

\subsection{Drift}

At high field the electrons also move as a whole, with velocity $V$. If friction is neglected during a wave period, the time derivative following the flow replaces $\omega$ by $\omega-qV$ in both fluid equations. In the long-wave limit,
\begin{equation}
(\omega-qV)^2=s^2q^2,\qquad \frac{\omega}{q}=V\pm s .
\end{equation}
For a rough drift velocity of $1.5\times10^7$ cm/s, a frictionless wave would travel at $2.25\times10^8$ cm/s downstream and $1.95\times10^8$ cm/s upstream. The drift is 7\% of $s$. Friction, however, is much stronger at high field than the low-field mobility suggests. If a field of 50 kV/cm is needed to sustain this drift, the balance of force and friction gives an effective relaxation time $mV/(eF)=0.034$ ps, with $F$ the field, and $\omega_0\tau=0.45$. The quarter-wave mode would then no longer oscillate. The two speeds therefore show what drift alone does, not what a strongly driven channel would display.

\subsection{The real device}

The chosen density, mobility and gate distance are rough values for AlGaN/GaN transistors. One assumption such devices break is that of a sheet of zero thickness at the interface. Treating the layer as a thin sheet 2 nm deeper makes $d=27$ nm and raises the speed by 3.9\%. For a real layer with this mean depth the rise is smaller, because the charge is spread in depth and is drawn closer to the interface as the density grows; a one-subband self-consistent (Hartree) well with a hard wall gives about 2.3\%. The polar lattice matters less: with rough values of 5.3 for the high-frequency permittivity and 17 THz for the transverse phonon, the permittivity at $f_0$ is 9.06 and the speed falls by 0.3\%. Multiplying these two factors by those for wavelength, Fermi motion at 300 K and band shape gives 0.957, or about $2.0\times10^8$ cm/s for the quarter-wave mode. With 2.3\% in place of 3.9\% the product is 0.94, which rounds to the same speed. The product ignores the interplay of the corrections, and its small distance from $s$ results from partial cancellation.

The resonance frequency is less certain than the speed. Fields spread beyond the gate ends over a distance of order $d$, and $d/L=0.1$, so a shift of order 10\% is to be expected. Solving the nonlocal electrostatics for a cold, undamped sheet and a gate both 250 nm long, with a grounded plane at the source, an open drain end and uniform permittivity, gives about 1.8 THz. This is 13\% below $s/4L$ and below the 1.95 THz implied by the wavelength factor alone. Most transistors also have ungated stretches of sheet beside the gate. These take part in the mode and lower its frequency further. The contacts matter too. If the density were fixed at both ends, the condition would be $\sin qL=0$, and the lowest undamped frequency would double to 4.2 THz.

The gate swing also has to be withstood. Between threshold and the operating density the barrier field changes by $en/\varepsilon=2.0$ MV/cm, about two thirds of a rough breakdown field of 3 MV/cm. Polarization charge contributes to the total field, so this change is not the total. If the total field did have this size, a barrier of 1 eV would be crossed in $\ell=5.0$ nm. The semiclassical exponent, with barrier height $\Phi$, would be
\begin{equation}
2\int_0^\ell\frac{\sqrt{2m\Phi(1-z/\ell)}}{\hbar}\,dz
=\frac{4\ell\sqrt{2m\Phi}}{3\hbar}=15.2,
\end{equation}
a tunnelling factor of order $10^{-7}$, which depends strongly on the assumed barrier height. This is a suppression factor per attempt, not a leakage current. The numerical output lists the inputs and the separate corrections.

\section*{Table of computed values}
\begin{verbatim}
Sheet density n: 1e+13 cm^-2
Gate distance d: 25 nm
Relative permittivity: 9
Mass / free electron mass: 0.2
Absolute permittivity: 7.9688e-11 F/m
Electron mass: 1.8219e-31 kg
Speed squared: 4.4203e+12 m^2/s^2
Plasmon speed s: 2.102e+06 m/s
Plasmon speed s: 2.102e+08 cm/s
Gate swing U: 5.026 V
Gate length L: 250 nm
Mobility (rough): 1500 cm2/Vs
Relaxation time tau: 0.1706 ps
Quarter-wave frequency s/(4L): 2.102 THz
omega0 tau: 2.25
Damped frequency, formula: 2.05 THz
Damped frequency, channel matrix: 2.05 THz
Amplitude decay length 2 s tau: 717 nm
q d of the mode: 0.157
Finite-q change of speed: -7.36 %
Poisson speed at q d = 0.02: 2.0816e+08 cm/s
Fermi energy: 0.12 eV
Thermal energy at 300 K: 0.0259 eV
Fermi speed: 4.59e+07 cm/s
Kinetic coupling g: 41.99
Kinetic speed at 0 K: 2.14e+08 cm/s
Kinetic change at 0 K: 1.78 %
Kinetic change at 300 K: 2.05 %
Hot electron temperature (rough): 1500 K
Kinetic change, hot: 4.98 %
Nonparabolicity alpha (rough): 0.2 1/eV
Nonparabolic change of speed: -2.26 %
Layer offset (rough): 2 nm
Layer-offset change of speed: 3.92 %
High-frequency permittivity (rough): 5.3
Transverse phonon frequency (rough): 17 THz
Relative permittivity at f0: 9.057
Polar-lattice change of speed: -0.32 %
Product of speed factors, 300 K: 0.957
Rough corrected mode speed: 2.01e+08 cm/s
High-field drift (rough): 1.5e+07 cm/s
Drift / plasmon speed: 0.071
Downstream wave speed: 2.252e+08 cm/s
Upstream wave speed: 1.952e+08 cm/s
(s / light speed in medium)^2: 0.00044
Fringing ratio d/L: 0.1
Barrier-field change: 2.01 MV/cm
Breakdown field (rough): 3 MV/cm
Barrier-field change / breakdown: 0.67
Tunnel barrier (rough): 1 eV
Tunnel path at that field: 4.97 nm
Tunnelling exponent: 15.2
Tunnelling factor: 2.5e-07
\end{verbatim}
